Why a random-hopping chain's zero mode typically decays as exp(−c√L)

**Question.** An electron moves on a chain of L sites. All site energies are zero, and only the hoppings between neighbours are random. Disorder in one dimension normally localizes a state exponentially. Why does the state at zero energy fall off more slowly, with a typical amplitude governed by the square root of distance? From which point is the decay measured, and what fixes the constant?

**Answer.**

**The zero-energy equation separates the two sublattices**

Let ψ_n be the amplitude on site n, and let t_n be the real, nonzero hopping between sites n and n+1. The ends are open. The Schrödinger equation at energy E is

t_n ψ_{n+1} + t_{n−1} ψ_{n−1} = E ψ_n.

At an end, the term that would leave the chain is absent. The hopping connects odd sites to even sites and never joins two sites of the same kind.

Take L odd and E = 0. The equation at site 1 reads t_1ψ_2 = 0, so ψ_2 = 0. The equation at site 3 then gives ψ_4 = 0, and so on: every even amplitude vanishes. The equation at site L is then satisfied as well. The equations at the even sites n = 2j remain:

t_{2j} ψ_{2j+1} = −t_{2j−1} ψ_{2j−1}.

Repeated use from j = 1 to j = k gives

ψ_{2k+1} = (−1)^k ψ_1 ∏_{j=1}^{k} (t_{2j−1}/t_{2j}).

This is the zero mode, unique up to normalization. It exists for every set of nonzero hoppings.

If L is even, the equation at site 1 still removes all even amplitudes. The equation at site L now reads t_{L−1}ψ_{L−1} = 0 and, working back from that end, removes all odd ones. An open chain of even length therefore has no state at exactly zero energy. L is odd from here on.

**The logarithm of the amplitude is an unbiased random walk**

Let the ln|t_n| be independent, with one common distribution of finite variance σ². Define

X_k = ln|ψ_{2k+1}/ψ_1| = Σ_{j=1}^{k} (ln|t_{2j−1}| − ln|t_{2j}|).

Each term is the difference of two independent variables with the same mean and variance. Its mean is zero and its variance is 2σ². With r = 2k the distance from site 1,

⟨X_k⟩ = 0,  ⟨X_k²⟩ = 2kσ² = σ²r.

This is the mechanism. Exponential decay requires the logarithm to acquire a mean drift proportional to distance. Here a strong odd bond raises the amplitude and an equally strong even bond lowers it, so the drift cancels and only the fluctuation, of size σ√r, survives.

Transfer matrices show why other energies differ. At E = 0, advancing by two sites multiplies the odd amplitude by −t_{2j−1}/t_{2j} and the even amplitude by −t_{2j}/t_{2j+1}, without mixing them. The matrices are diagonal, so their logarithms simply add. At E ≠ 0 the sublattices mix, and a drift appears, as derived below.

**Decay is measured from the peak**

The vanishing mean of X also corrects a possible reading of the question. The zero mode does not typically decay from site 1 to site L: ln|ψ_L/ψ_1| is as likely to lie above its mean of zero as below it when the steps are symmetric, as they are here. What decays is the amplitude relative to its largest value. "Typical" will mean the exponential of the mean logarithm.

Let N = (L−1)/2 be the number of steps, and let M_N be the largest of 0, X_1, …, X_N. The logarithmic drop from the peak to site L is M_N − X_N. Since ⟨X_N⟩ = 0, its mean equals ⟨M_N⟩.

To find ⟨M_N⟩, consider n steps x_1, …, x_n with sum S, and all n cyclic reorderings of them. For the ordering that starts at x_i, let M_n(i) be the maximum over all n steps and M_{n−1}(i) the maximum over its first n−1 steps, both including the starting value 0.

- If S ≤ 0, the last point cannot exceed the starting value, so M_n(i) = M_{n−1}(i) for every i.
- If S > 0, the maximum is positive and is reached after at least one step. Hence M_n(i) = x_i + M_{n−1}(i+1), because the n−1 steps after x_i are the first n−1 steps of the next ordering.

Summing over i gives, in both cases,

Σ_i [M_n(i) − M_{n−1}(i)] = max(S, 0).

All cyclic orderings are equally probable, so averaging gives

⟨M_n⟩ − ⟨M_{n−1}⟩ = ⟨max(X_n, 0)⟩/n.

For a Gaussian variable of variance s², the mean of its positive part is s/√(2π). With s² = 2nσ² this is σ√(n/π). It holds for all n if the hoppings are lognormal, and for large n otherwise, by the central limit theorem. Adding the increments,

⟨ln(peak/end)⟩ = (σ/√π) Σ_{n=1}^{N} 1/√n  (lognormal hoppings).

For large N the sum approaches 2√N − 1.46. Its leading part, with N = (L−1)/2, gives

⟨ln(peak/end)⟩ → σ√(2(L−1)/π).

Thus |ψ_L|/|ψ|_max is typically exp(−c√L) for large L, with c = σ√(2/π).

This law needs only a finite variance of ln|t|. For hoppings uniform between 0.2 and 1.8, σ = 0.5666. In 6000 chains of L = 10001 the mean drop was 44.25, against 45.21 from the large-L law. At L = 1001 it was 13.86 against 14.30, and at L = 101 it was 4.05 against 4.52. The Gaussian estimate of the constant deficit, 1.46σ/√π = 0.47, accounts for the two shorter lengths. At the longest, a difference of 0.49 remains, comparable to the standard error of the mean, which is about 0.44.

**The profile around a peak deep inside the chain**

The constant differs if one starts at a peak far from both ends and moves a distance r that is large but much smaller than the distance to either end. Let y be the logarithmic drop and s² = σ²r. Since the starting point is the peak, the walk must keep y > 0 all the way to the chain end.

Treat the walk as continuous and start it at a small drop a. The method of images gives the density for reaching y without touching zero:

[exp(−(y−a)²/2s²) − exp(−(y+a)²/2s²)]/(s√(2π)) ≈ √(2/π) (a y/s³) exp(−y²/2s²).

The walk must then stay positive over the rest of the chain, whose accumulated variance is S² ≫ s². The probability of this, starting from y, is √(2/π) y/S to leading order in y/S. The probability of surviving the whole way from a is √(2/π) a/S to the same order. Multiplying the first density by the second probability and dividing by the third removes both a and S:

P(y) = √(2/π) (y²/s³) exp(−y²/2s²).

Using ∫_0^∞ y³ exp(−y²/2s²) dy = 2s⁴, the mean drop is

⟨y⟩ = √(8/π) s = σ√(8r/π).

The typical amplitude at distance r from a bulk peak is therefore exp(−σ√(8r/π)) times the peak. The coefficient is twice that of the peak-to-end law, for two reasons. That law is written in the whole length L, although the peak may lie anywhere along the chain, whereas r is counted from the peak itself. In addition, the state must here remain below its peak for a long way beyond r.

For the uniform hoppings above, the increase of the mean drop between r = 32 and r = 288 gave a coefficient of 1.559σ, against √(8/π)σ = 1.596σ. The chains had 20001 sites, and the peaks used lay more than 4000 sites from either end. The result is 2.3% low. A finite remaining length contributes in this direction, since the survival probability grows more slowly than y when y/S is not negligible. It lowers the expected coefficient to about 1.583σ, which is a third of the shortfall; the remainder is sampling scatter.

A single chain does not follow a smooth square-root curve. From P(y), ⟨y²⟩ = 3s², so the standard deviation of the drop is √(3 − 8/π) s = 0.67s. The exponent fluctuates by an amount that grows as √r, like its mean.

The arithmetic average tells a different story. For lognormal hoppings, ⟨t_odd⟩⟨1/t_even⟩ = e^{σ²/2} e^{σ²/2} = e^{σ²} per pair of bonds, so

⟨|ψ_L/ψ_1|⟩ = exp[σ²(L−1)/2].

This grows with L although the mean logarithm is zero, because rare chains with very large ratios dominate it.

**What restores exponential decay**

The first way is a bias between the bonds. Let the mean of ln|t| on odd bonds exceed that on even bonds by δ. Each pair of bonds then adds δ to the mean of X, giving a drift of δ/2 per site. For positive δ the state sits at the right-hand end, for negative δ at the left, and it decays at the rate |δ|/2 per site. The drift r|δ|/2 overtakes the fluctuation σ√r beyond r of about 4σ²/δ². With δ = 0.4 and σ = 0.8, iterating the Schrödinger equation gave a rate of 0.1998 per site, against 0.2000.

The second way is to couple the sublattices, through a nonzero energy E or through random site energies of size η. Let A and B be the local amplitudes on odd and even sites of a general solution. Define

u = ½ ln|A/B|,  g = ½ ln|AB|.

At E = 0, ln|A| and ln|B| make opposite walks, apart from end terms that do not accumulate with length. Then g has no growth, and u walks with variance σ² per site. Now let E be small, and let t be the typical hopping. When |A| falls to about E|B|/t, the term E ψ on the even sites feeds A and prevents a further sustained fall. The same happens with A and B exchanged. Brief passages of an amplitude through zero change its sign and are neglected here, at leading order in Λ. Hence u is confined to an interval of width

Λ ≈ ln(t/|E|),

centred on zero.

Each time the walk is pushed back into the interval by an amount dℓ, the smaller amplitude is raised by 2dℓ in its logarithm and the larger is unchanged. So g rises by dℓ. The growth rate γ of the solution is therefore the mean push per site. To obtain it, follow ⟨u²⟩. The free walk adds σ² per site. A push dℓ at u = ±Λ/2 changes u² by −Λ dℓ. In the steady state these balance:

σ² − Λγ = 0,  so γ ≈ σ²/ln(t/|E|).

The argument is the same for random site energies, with η in place of |E|. Both results are leading order for large Λ, and an unspecified constant accompanies the logarithm. It depends on σ but, at this order, not on the strength of the perturbation. That constant drops out of the slope of 1/γ against the logarithm, which should be 1/σ². For σ = 0.8 this is 1.562. Comparing strengths of 10⁻⁴t and 10⁻⁸t, the computed slopes were 1.529 for energy and 1.544 for random site energies.

The inverse rate grows only logarithmically as the perturbation is reduced. The walk does not feel the walls until it has spread over the interval, σ²r ~ Λ². The square-root law therefore survives up to

r ~ ln²(t/η)/σ²,

which is an estimate of order of magnitude.

**An array of eleven quantum dots**

Consider one electron in a row of 11 gate-defined GaAs quantum dots at 150 nm pitch. The gates are tuned so that all dots have equal energy, taken as zero. The couplings t_1 to t_10 are chosen as 55, 25, 70, 40, 30, 60, 20, 45, 50 and 35 µeV. The standard deviation of their logarithms is 0.40. The product formula gives

ψ_3/ψ_1 = −55/25 = −2.200
ψ_5/ψ_1 = −2.200 × (−70/40) = 3.850
ψ_7/ψ_1 = 3.850 × (−30/60) = −1.925
ψ_9/ψ_1 = −1.925 × (−20/45) = 0.856
ψ_11/ψ_1 = 0.856 × (−50/35) = −1.222.

The peak is on dot 5, 600 nm from dot 1, and holds 56% of the probability. The drop from peak to dot 11 is ln(3.850/1.222) = 1.15. The amplitude rises again from dot 9 to dot 11, as a random walk may.

For an ensemble of such arrays with lognormal couplings, median 40 µeV and σ = 0.4, the finite sum with N = 5 gives

⟨ln(peak/end)⟩ = (0.4/√π)(1 + 0.707 + 0.577 + 0.500 + 0.447) = 0.73.

Diagonalizing 20000 arrays gave 0.727. The large-L law would give 1.01, so eleven dots are too few for its asymptotic form. The standard deviation of ln|ψ_11/ψ_1| was 1.262, against 0.4√10 = 1.265. The arithmetic mean of |ψ_11/ψ_1| was 2.25, against e^{0.8} = 2.23.

In a much longer array with the same σ, the bulk coefficient is 0.4√(8/π) = 0.638. Extrapolated to a tenfold typical drop, the law gives r = (ln 10/0.638)² = 13 dots, or about 2 µm. At so short a distance the law is only a scale: the discrete steps lower the mean drop by about 0.33, and the tenfold drop is reached at about 17 dots, or 2.5 µm.

The zero mode lies in the middle of the spectrum, so cooling does not prepare it. Instead, start with the odd-numbered couplings off and the electron in dot 1, which is then the zero mode. Raise those couplings smoothly as sin² over 3 ns. In the coherent model the electron ends in the final zero mode with a fidelity of 1.00000 to the printed digits.

**How a real array departs from the model**

The couplings, pitch and perturbations used here are rough typical values for GaAs arrays. Couplings are adjustable, so a logarithmic spread of 0.4 represents an array left unequalized or set that way on purpose. With a single electron there is no electron-electron repulsion inside the array.

Residual detuning of 3 µeV rms costs a median of 0.2% of the overlap probability. For σ = 0.4 it would limit the square-root law to a length of the order of ln²(40/3)/0.16, some 40 dots. The logarithm is small here, so the estimate is rough. In a long array with this detuning the mean drop grows linearly beyond about 40 dots, at 0.047 per dot, and between 10 and 40 dots it already lies about a quarter below its value without detuning.

Hopping through an excited dot orbital is more serious. Take that orbital 1000 µeV higher, with couplings twice those of the ground orbital and opposite in sign to its two neighbours, and let the gates cancel the accompanying site shifts. The second-neighbour hopping is then 4t_nt_{n+1}/(1000 µeV), between 3.6 and 11.2 µeV. It joins sites of the same sublattice and moves the level by −13 µeV. The neighbouring levels move too, so the 21.9 µeV gap to the next level becomes about 17 µeV below and 27 µeV above. Within the ground orbitals the overlap probability falls by 0.9%. A larger weight, about 2.4%, moves into the excited orbitals, so the total loss of overlap is about 3%. The state is then no longer at zero energy, and in a longer array this coupling could cut off the square-root law before the detuning does.

At 0.05 K the thermal energy is 4.3 µeV, and the Boltzmann factor for absorbing the gap energy is 0.006. Emission into lower levels has no such suppression. For a rough relaxation time of 20 ns, taken as constant through the ramp, the loss is 1 − exp(−3/20) = 14%. If 20 ns holds for the final state, this is probably an overestimate, because the electron starts on a decoupled dot and cannot at first relax into the other levels. Among the effects sized here, this is the largest loss from the prepared state. The detuning was taken as static; charge noise that varies during the ramp is not included and could add to the loss.

Table of computed values

```
TESTS
product formula, largest amplitude error: 2.8e-16
uniform hoppings 0.2 to 1.8: sigma = 0.5666
L = 101: mean ln(peak/end) = 4.05, law 4.52
L = 1001: mean ln(peak/end) = 13.86, law 14.30
L = 10001: mean ln(peak/end) = 44.25, law 45.21
bulk peak coefficient / sigma: 1.559, law 1.596
transfer runs: sigma = 0.8, median hopping 1
bond bias delta = 0.4: rate 0.1998 per site, law 0.2000
E/t = 1e-04: rate 0.0647 per site; eta/t = 1e-04: rate 0.0584 per site
E/t = 1e-08: rate 0.0338 per site; eta/t = 1e-08: rate 0.0319 per site
slope of 1/rate against ln(t/E): 1.529, law 1.562
slope of 1/rate against ln(t/eta): 1.544, law 1.562
ENSEMBLE OF 11-DOT ARRAYS
median hopping 40 micro-eV, sigma = 0.4, 20000 arrays
mean ln|psi_11/psi_1| = 0.004
its standard deviation = 1.262, law 1.265
arithmetic mean |psi_11/psi_1| = 2.253, law 2.226
mean ln(peak/end) = 0.727, large-L law 1.009
bulk decay constant c = 0.638 per sqrt(dot)
typical tenfold drop, large-r law: 13.0 dots = 1.95 micrometre
ONE ARRAY
hoppings t1..t10 (micro-eV): 55 25 70 40 30 60 20 45 50 35
sample standard deviation of ln t: 0.401
psi on dots 1,3,..,11: 0.1939 -0.4266 0.7466 -0.3733 0.1659 -0.2370
psi/psi_1 on the same dots: 1.000 -2.200 3.850 -1.925 0.856 -1.222
probability on the same dots: 0.0376 0.1820 0.5574 0.1393 0.0275 0.0562
peak at dot 5, 600 nm from dot 1 (pitch 150 nm)
gap to next level: 21.90 micro-eV
ramp of 3.0 ns: fidelity 1.00000
NEGLECTED EFFECTS
detuning 3.0 micro-eV rms: median loss of overlap probability 0.0018
range of square-root law at this detuning: about 42 dots
excited orbital at 1000 micro-eV, coupling factor 2
second-neighbour hopping: 3.60 to 11.20 micro-eV
its level shift -12.98 micro-eV, overlap loss 0.0088
kT at 0.05 K: 4.31 micro-eV; exp(-gap/kT) = 0.0062
relaxation time 20 ns: loss during ramp 0.139
```
